# Minimum width for binding in a well with unequal barriers: a program that tests the result

```python
# Result under test: a well (V = 0 for 0 < x < a) with barriers V1 (left) and
# V2 > V1 (right) and uniform mass m has a bound state only for
#     a > a_c = arctan(sqrt((V2 - V1)/V1)) / k1,   k1 = sqrt(2 m V1).
# Atomic units inside the functions; energies are measured from the well bottom.
# k: wavevector in the well; kappa1, kappa2: decay constants left and right.
# The independent road is a finite-difference Hamiltonian in a large box.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, eigvalsh_tridiagonal
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom


# ---------- derived formulas ----------
def critical_width(v1, v2, m_well, m_right):
    slope_ratio = np.sqrt(m_well * (v2 - v1) / (m_right * v1))
    return np.arctan(slope_ratio) / np.sqrt(2 * m_well * v1)


def matched_state(width, v1, v2, m):
    """Lowest state from the matching condition: k, kappa1, kappa2."""
    k1_squared = 2 * m * v1

    def wavevectors(kappa1):
        k = np.sqrt(max(k1_squared - kappa1**2, 0.0))
        return k, np.sqrt(2 * m * v2 - k**2)

    def mismatch(kappa1):
        k, kappa2 = wavevectors(kappa1)
        return k * width - np.arctan2(kappa1, k) - np.arctan2(kappa2, k)

    kappa1 = brentq(mismatch, 0.0, np.sqrt(k1_squared), xtol=1e-15)
    k, kappa2 = wavevectors(kappa1)
    return k, kappa1, kappa2


def matched_binding(width, v1, v2, m):
    return matched_state(width, v1, v2, m)[1]**2 / (2 * m)


# ---------- independent numerical road ----------
def piecewise_mean(edges, width, left, well, right):
    """Exact cell averages of a function constant in each of the three regions."""
    integral = (left * np.minimum(edges, 0) + well * np.clip(edges, 0, width)
                + right * np.maximum(edges - width, 0))
    return np.diff(integral) / np.diff(edges)


def box_hamiltonian(width, v1, v2, masses, outer):
    """Hard-walled box with a barrier of length 'outer' on each side."""
    nodes = np.linspace(-outer, outer + width, int(2 * outer + 400))
    step = nodes[1] - nodes[0]
    cell_edges = 0.5 * (nodes[1:] + nodes[:-1])
    hop = 1 / (2 * piecewise_mean(nodes, width, *masses) * step**2)
    potential = piecewise_mean(cell_edges, width, v1, 0.0, v2)
    return hop[:-1] + hop[1:] + potential, -hop[1:-1], cell_edges


def box_level(width, v1, v2, masses, outer=6000.0, index=0):
    diagonal, off_diagonal, _ = box_hamiltonian(width, v1, v2, masses, outer)
    return eigvalsh_tridiagonal(diagonal, off_diagonal, select="i",
                                select_range=(index, index))[0]


def box_threshold(v1, v2, masses, index=0):
    """Width at which a level crosses V1, extrapolated to an infinite box."""
    def crossing(outer):
        return brentq(lambda w: box_level(w, v1, v2, masses, outer, index) - v1,
                      0.5, 400.0, xtol=1e-5)
    return 2 * crossing(6000.0) - crossing(3000.0)


# ---------- example inputs: rough values, GaAs between AlGaAs barriers ----------
V1_EV, V2_EV, MASS = 0.08, 0.24, 0.067
WIDTH_A, THIN_A = 40.0, 20.0
MASS_LEFT, MASS_RIGHT = 0.075, 0.09
GAP_WELL_EV, GAP_RIGHT_EV = 1.4, 1.8
PERMITTIVITY, MONOLAYER_A, TEMPERATURE = 13.0, 2.8, 300.0
v1, v2 = V1_EV / HARTREE, V2_EV / HARTREE
uniform = (MASS, MASS, MASS)
k1 = np.sqrt(2 * MASS * v1)
a_c = critical_width(v1, v2, MASS, MASS)
WIDTH_TOL = 0.03   # bohr; covers the second-order error of a 1 bohr grid

# Thresholds for several barriers and masses, from the box levels alone.
box_a_c = box_threshold(v1, v2, uniform)
assert abs(box_a_c - a_c) < WIDTH_TOL
for low_ev, high_ev, mass in ((0.08, 0.80, 0.067), (0.20, 0.25, 0.30)):
    low, high = low_ev / HARTREE, high_ev / HARTREE
    found = box_threshold(low, high, (mass, mass, mass))
    assert abs(found - critical_width(low, high, mass, mass)) < WIDTH_TOL

# The second state appears pi/k1 later.
a_second = a_c + np.pi / k1
assert abs(box_threshold(v1, v2, uniform, index=1) - a_second) < WIDTH_TOL

# Hard-wall limit: odd states of a symmetric well of twice the width.
a_hard_wall = np.pi / (2 * k1)
assert abs(box_threshold(v1, v1, uniform, index=1) / 2 - a_hard_wall) < WIDTH_TOL
assert abs(critical_width(v1, 1e12 * v1, MASS, MASS) / a_hard_wall - 1) < 1e-5

# Asymmetry alone removes the state of a thin well.
thin = THIN_A / BOHR
assert box_level(thin, v1, v2, uniform) > v1
thin_symmetric = matched_binding(thin, v1, v1, MASS)
assert abs(v1 - box_level(thin, v1, v1, uniform) - thin_symmetric) * HARTREE < 5e-6

# Energies from the matching condition, and their fall with width.
box_energies = []
for width_a in (28.0, 40.0, 60.0):
    energy = box_level(width_a / BOHR, v1, v2, uniform)
    binding = matched_binding(width_a / BOHR, v1, v2, MASS)
    assert abs(v1 - energy - binding) * HARTREE < 5e-6
    box_energies.append(energy)
assert box_energies[0] > box_energies[1] > box_energies[2]

# Quadratic onset of the binding: the relative error must vanish linearly.
onset_errors = []
for excess_a in (0.2, 0.1):
    excess = excess_a / BOHR
    law = k1**4 * excess**2 / (2 * MASS)
    onset_errors.append(abs(matched_binding(a_c + excess, v1, v2, MASS) / law - 1))
assert onset_errors[1] < 0.01
assert abs(onset_errors[0] / onset_errors[1] - 2) < 0.1

# Probabilities in the three regions against the box eigenvector.
width = WIDTH_A / BOHR
k, kappa1, kappa2 = matched_state(width, v1, v2, MASS)
energy = k**2 / (2 * MASS)
binding = v1 - energy
effective_length = width + 1 / kappa1 + 1 / kappa2
p_left = energy / v1 / (kappa1 * effective_length)
p_right = energy / v2 / (kappa2 * effective_length)
p_well = 1 - p_left - p_right
diagonal, off_diagonal, cells = box_hamiltonian(width, v1, v2, uniform, 6000.0)
vector = eigh_tridiagonal(diagonal, off_diagonal, select="i",
                          select_range=(0, 0))[1][:, 0]
density = vector**2 / np.sum(vector**2)
for formula, region in ((p_left, (1, 0, 0)), (p_well, (0, 1, 0)),
                        (p_right, (0, 0, 1))):
    assert abs(density @ piecewise_mean(cells, width, *region) - formula) < 1e-3

# Unequal masses: the right mass matters at threshold, the left mass does not.
a_c_masses = critical_width(v1, v2, MASS, MASS_RIGHT)
for left_mass in (MASS_LEFT, 0.2):
    found = box_threshold(v1, v2, (left_mass, MASS, MASS_RIGHT))
    assert abs(found - a_c_masses) < WIDTH_TOL
assert abs(a_c_masses - a_c) > 10 * WIDTH_TOL

# ---------- sizes of neglected effects ----------
binding_masses = v1 - box_level(width, v1, v2, (MASS_LEFT, MASS, MASS_RIGHT))
mass_well_e = MASS * (1 + V1_EV / GAP_WELL_EV)
mass_right_e = MASS_RIGHT * (1 - (V2_EV - V1_EV) / GAP_RIGHT_EV)
a_c_nonparabolic = critical_width(v1, v2, mass_well_e, mass_right_e)
a_c_low = critical_width(0.9 * v1, v2, MASS, MASS)
a_c_high = critical_width(1.1 * v1, v2, MASS, MASS)
monolayer = MONOLAYER_A / BOHR
binding_minus = matched_binding(width - monolayer, v1, v2, MASS)
binding_plus = matched_binding(width + monolayer, v1, v2, MASS)
thermal_ev = const.k * TEMPERATURE / const.e
coulomb_ev = MASS / (2 * PERMITTIVITY**2) * HARTREE
decay_a = BOHR / kappa1
field_kv_cm = binding * HARTREE / decay_a * 1e5   # 1 V/angstrom = 1e5 kV/cm
law_at_width = k1**4 * (width - a_c)**2 / (2 * MASS)


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (rough values, GaAs between AlGaAs barriers)")
show("low barrier V1", V1_EV, 3, "eV")
show("high barrier V2", V2_EV, 3, "eV")
show("uniform mass", MASS, 3, "electron masses")
print("THRESHOLD")
show("wavevector k1 at energy V1", k1 / BOHR, 5, "1/angstrom")
show("sqrt((V2-V1)/V1)", np.sqrt((v2 - v1) / v1), 4)
show("its arctangent", k1 * a_c, 4, "rad")
show("critical width", a_c * BOHR, 2, "angstrom")
show("critical width, converted", a_c * BOHR / 10, 3, "nm")
show("critical width from box levels", box_a_c * BOHR, 2, "angstrom")
show("hard-wall limit of critical width", a_hard_wall * BOHR, 2, "angstrom")
show("width where second state appears", a_second * BOHR, 2, "angstrom")
print("THIN LAYER")
show("width", THIN_A, 1, "angstrom")
show("lowest box level minus V1, barriers V1 and V2",
     (box_level(thin, v1, v2, uniform) - v1) * HARTREE, 7, "eV")
show("binding with both barriers V1", thin_symmetric * HARTREE, 5, "eV")
print("WORKING LAYER")
show("width", WIDTH_A, 1, "angstrom")
show("wavevector k", k / BOHR, 5, "1/angstrom")
show("decay constant kappa1", kappa1 / BOHR, 5, "1/angstrom")
show("decay constant kappa2", kappa2 / BOHR, 5, "1/angstrom")
show("arctan(kappa1/k)", np.arctan(kappa1 / k), 4, "rad")
show("arctan(kappa2/k)", np.arctan(kappa2 / k), 4, "rad")
show("phase k*a", k * width, 4, "rad")
show("energy above well bottom", energy * HARTREE, 5, "eV")
show("binding below V1", binding * HARTREE, 5, "eV")
show("binding from quadratic onset law", law_at_width * HARTREE, 5, "eV")
show("decay length in low barrier", decay_a, 1, "angstrom")
show("probability in low barrier", p_left, 3)
show("probability in well", p_well, 3)
show("probability in high barrier", p_right, 3)
print("NEGLECTED EFFECTS")
show("rough mass in low barrier", MASS_LEFT, 3, "electron masses")
show("rough mass in high barrier", MASS_RIGHT, 3, "electron masses")
show("critical width, unequal masses", a_c_masses * BOHR, 2, "angstrom")
show("working-layer binding, unequal masses", binding_masses * HARTREE, 5, "eV")
show("rough gap of well", GAP_WELL_EV, 1, "eV")
show("rough gap of high barrier", GAP_RIGHT_EV, 1, "eV")
show("well mass at energy V1", mass_well_e, 4, "electron masses")
show("high-barrier mass at energy V1", mass_right_e, 4, "electron masses")
show("critical width, these masses", a_c_nonparabolic * BOHR, 2, "angstrom")
show("critical width, V1 lower by 10%, uniform mass", a_c_low * BOHR, 2, "angstrom")
show("critical width, V1 higher by 10%, uniform mass", a_c_high * BOHR, 2, "angstrom")
show("rough monolayer thickness", MONOLAYER_A, 1, "angstrom")
show("binding, one monolayer thinner, uniform mass", binding_minus * HARTREE, 5, "eV")
show("binding, one monolayer thicker, uniform mass", binding_plus * HARTREE, 5, "eV")
show(f"thermal energy at {TEMPERATURE:.0f} K", thermal_ev, 4, "eV")
show("rough relative permittivity", PERMITTIVITY, 0)
show("Coulomb scale (donor Rydberg)", coulomb_ev, 5, "eV")
show("field with drop = binding over decay length, uniform mass", field_kv_cm, 1, "kV/cm")
print("all tests passed")
```

It prints:

```
INPUTS (rough values, GaAs between AlGaAs barriers)
low barrier V1: 0.080 eV
high barrier V2: 0.240 eV
uniform mass: 0.067 electron masses
THRESHOLD
wavevector k1 at energy V1: 0.03751 1/angstrom
sqrt((V2-V1)/V1): 1.4142
its arctangent: 0.9553 rad
critical width: 25.47 angstrom
critical width, converted: 2.547 nm
critical width from box levels: 25.47 angstrom
hard-wall limit of critical width: 41.88 angstrom
width where second state appears: 109.23 angstrom
THIN LAYER
width: 20.0 angstrom
lowest box level minus V1, barriers V1 and V2: 0.0000515 eV
binding with both barriers V1: 0.00951 eV
WORKING LAYER
width: 40.0 angstrom
wavevector k: 0.03477 1/angstrom
decay constant kappa1: 0.01407 1/angstrom
decay constant kappa2: 0.05488 1/angstrom
arctan(kappa1/k): 0.3846 rad
arctan(kappa2/k): 1.0061 rad
phase k*a: 1.3907 rad
energy above well bottom: 0.06874 eV
binding below V1: 0.01126 eV
binding from quadratic onset law: 0.02376 eV
decay length in low barrier: 71.1 angstrom
probability in low barrier: 0.472
probability in well: 0.487
probability in high barrier: 0.040
NEGLECTED EFFECTS
rough mass in low barrier: 0.075 electron masses
rough mass in high barrier: 0.090 electron masses
critical width, unequal masses: 23.58 angstrom
working-layer binding, unequal masses: 0.01404 eV
rough gap of well: 1.4 eV
rough gap of high barrier: 1.8 eV
well mass at energy V1: 0.0708 electron masses
high-barrier mass at energy V1: 0.0820 electron masses
critical width, these masses: 23.87 angstrom
critical width, V1 lower by 10%, uniform mass: 27.85 angstrom
critical width, V1 higher by 10%, uniform mass: 23.40 angstrom
rough monolayer thickness: 2.8 angstrom
binding, one monolayer thinner, uniform mass: 0.00831 eV
binding, one monolayer thicker, uniform mass: 0.01424 eV
thermal energy at 300 K: 0.0259 eV
rough relative permittivity: 13
Coulomb scale (donor Rydberg): 0.00539 eV
field with drop = binding over decay length, uniform mass: 15.8 kV/cm
all tests passed
```
